# Ideal B20 Monosilicide Coordinates from Seven Equal Metal–Silicon Distances: a numerical check

```python
# Result under test: in the cubic B20 structure (space group P2_13) with metal M
# on (u,u,u) and silicon on (v,v,v) plus symmetry images, the seven shortest
# M-Si distances are equal for u = (sqrt5-1)/8, v = 1-u, up to origin and hand.
# Symbols: a = cell edge; s = u-v and t = u+v, both modulo 1;
# tau = golden ratio. Lengths are in units of a unless marked nm.
import itertools
import numpy as np

IMAGES = np.array(list(itertools.product((-1, 0, 1), repeat=3)), float)


def atoms(x):
    """Four symmetry-related sites for each parameter x; shape (n, 4, 3)."""
    x = np.atleast_1d(np.asarray(x, float))
    p, q, r = x + 0.5, 0.5 - x, -x
    sites = [(x, x, x), (p, q, r), (r, p, q), (q, r, p)]
    return np.stack([np.stack(site, axis=-1) for site in sites], axis=1)


def shortest(u, v, count=8):
    """Shortest M-Si distances from M at (u,u,u), by explicit lattice images."""
    diff = atoms(v) - atoms(u)[:, :1]
    diff -= np.round(diff)
    vectors = diff[:, :, None, :] + IMAGES
    dist = np.linalg.norm(vectors, axis=-1).reshape(len(diff), -1)
    return np.sort(dist, axis=1)[:, :count]


def neighbours(centre, others):
    """Vectors from one site to all others and images, sorted by length."""
    diff = others - centre
    diff = diff - np.round(diff)
    vectors = (diff[:, None, :] + IMAGES).reshape(-1, 3)
    length = np.linalg.norm(vectors, axis=1)
    order = np.argsort(length)
    order = order[length[order] > 1e-9]
    return vectors[order], length[order]


def same_sites(first, second):
    """True if two lists of four sites agree modulo lattice translations."""
    diff = first[:, None, :] - second[None, :, :]
    diff -= np.round(diff)
    match = np.linalg.norm(diff, axis=-1) < 1e-10
    return bool(np.all(match.sum(0) == 1) and np.all(match.sum(1) == 1))


tau = (1 + np.sqrt(5)) / 2
u0 = (np.sqrt(5) - 1) / 8
v0 = 1 - u0
s0 = 2 * u0
d0 = np.sqrt(3) * s0

# General 1+3+3 distance formulas against the explicit lattice.
for u, v in ((0.14, 0.85), (0.17, 0.83), (0.15, 0.86), (0.16, 0.85)):
    s, t = u + 1 - v, u - 1 + v
    near = np.sqrt((0.5 - s)**2 + (0.5 - t)**2 + t**2)
    far = np.sqrt((0.5 - s)**2 + (0.5 + t)**2 + t**2)
    formula = np.sort([np.sqrt(3) * s] + [near] * 3 + [far] * 3)
    assert np.allclose(formula, shortest(u, v, 7)[0], atol=1e-12)

# Complete search for seven equal shortest distances. In a box of half-width h
# the spread d7-d1 differs from its central value by at most 4*sqrt(3)*h,
# so a discarded box cannot hold a solution.
n_start = 32
half = 0.5 / n_start
line = (np.arange(n_start) + 0.5) / n_start
boxes = np.array(list(itertools.product(line, line)))
for level in range(17):
    dist = shortest(boxes[:, 0], boxes[:, 1], 7)
    boxes = boxes[dist[:, 6] - dist[:, 0] <= 4 * np.sqrt(3) * half + 1e-13]
    assert 0 < len(boxes) < 20000
    if level < 16:
        half /= 2
        corners = half * np.array([(-1, -1), (-1, 1), (1, -1), (1, 1)])
        boxes = (boxes[:, None, :] + corners).reshape(-1, 2)
predicted = np.array([(sign * u0 + k / 4, -sign * u0 + k / 4)
                      for sign in (1, -1) for k in range(4)])
gap = boxes[:, None, :] - predicted[None, :, :]
gap = np.abs(gap - np.round(gap)).max(axis=-1)
assert np.all(gap.min(axis=1) < 20 * half)
assert np.all(gap.min(axis=0) < 20 * half)
n_solutions = len(np.unique(gap.argmin(axis=1)))
assert n_solutions == 8
found = boxes[gap[:, 0] < 20 * half].mean(axis=0)

# The eight solutions are one structure in two hands.
for x in (u0, v0):
    sites = atoms(x)[0]
    assert same_sites(sites + 0.5, atoms(x + 0.5)[0])
    assert same_sites(-sites, atoms(-x)[0])
    assert same_sites(sites[:, [1, 0, 2]] + 0.25, atoms(x + 0.25)[0])

# Both roots of the quadratic; the rejected one has a much closer Si atom.
roots = np.sort(np.roots([2, 1, -0.5]))
assert abs(roots[1] - s0) < 1e-12
rejected = shortest(roots[0] / 2, -roots[0] / 2)[0]
assert rejected[0] < 0.7 * d0 and rejected[6] - rejected[0] > 0.1

# Every M and every Si has seven equal unlike and six equal like neighbours.
metal, silicon = atoms(u0)[0], atoms(v0)[0]
for own, other in ((metal, silicon), (silicon, metal)):
    for centre in own:
        unlike = neighbours(centre, other)[1]
        like = neighbours(centre, own)[1]
        assert np.allclose(unlike[:7], d0, atol=1e-12)
        assert unlike[7] > 1.5 * d0
        assert np.allclose(like[:6], 1 / tau, atol=1e-12)
        assert like[6] > like[5] + 0.05
bonds, lengths = neighbours(metal[0], silicon)
bonds = bonds[:7]
like_distance = neighbours(metal[0], metal)[1][0]
assert abs(like_distance / lengths[0] - 2 / np.sqrt(3)) < 1e-12

# Dodecahedron vertices as face centres of an icosahedron with edge 2.
icosahedron = np.array([np.roll([0, i * tau, j], k) for k in range(3)
                        for i in (1, -1) for j in (1, -1)])
faces = []
for trio in itertools.combinations(icosahedron, 3):
    edges = [np.linalg.norm(p - q) for p, q in itertools.combinations(trio, 2)]
    if np.allclose(edges, 2):
        centre = np.sum(trio, axis=0)
        faces.append(centre / np.linalg.norm(centre))
faces = np.array(faces)
assert len(faces) == 20
unit = bonds / np.linalg.norm(bonds, axis=1)[:, None]
overlap = unit @ faces.T
assert np.allclose(overlap.max(axis=1), 1, atol=1e-12)
assert len(set(overlap.argmax(axis=1))) == 7
cosines = [p @ q for p, q in itertools.combinations(unit, 2)]
angles = np.degrees(np.arccos(np.clip(cosines, -1, 1)))
angle_values, angle_counts = np.unique(np.round(angles, 6), return_counts=True)

# The ideal point has the largest shortest M-Si distance at fixed cell edge.
grid = np.arange(100) / 100
uu, vv = np.meshgrid(grid, grid)
best = shortest(uu.ravel(), vv.ravel(), 1).max()
assert d0 - 2 * np.sqrt(3) * 0.005 < best <= d0 + 1e-12

# Rock-salt limit.
rocksalt = shortest(0.25, 0.75)[0]
assert np.allclose(rocksalt[:6], 0.5) and abs(rocksalt[6] - np.sqrt(0.75)) < 1e-12

# Worked example: CrSi with a rough cell edge, and the neglected effects.
a_nm = 0.46
u_real, v_real = 0.14, 0.85
relaxed = shortest(u_real, v_real, 7)[0]
relax_change = 100 * (relaxed / d0 - 1)
expansion, delta_T = 1e-5, 500.0
thermal_change = 100 * expansion * delta_T
strain, poisson = 0.01, 0.25
normal_strain = -2 * poisson / (1 - poisson) * strain
normal = np.ones(3) / np.sqrt(3)
projector = np.outer(normal, normal)
deform = (1 + strain) * (np.eye(3) - projector) + (1 + normal_strain) * projector
all_bonds = np.vstack([neighbours(m, silicon)[0][:7] for m in metal])
film = np.linalg.norm(all_bonds @ deform.T, axis=1)
film_change = 100 * (film / d0 - 1)
assert np.ptp(film_change) > 0.1
assert np.abs(relax_change).max() > max(thermal_change, np.abs(film_change).max())

print(f"ideal metal coordinate u (formula): {u0:.6f}")
print(f"ideal silicon coordinate v (formula): {v0:.6f}")
print(f"u, v from complete search: {found[0]:.6f}, {found[1]:.6f}")
print(f"solutions (u,v) in one period: {n_solutions}")
print(f"golden ratio tau: {tau:.6f}")
print(f"roots s of the quadratic: {roots[1]:.6f}, {roots[0]:.6f}")
print(f"rejected root, shortest M-Si distance: {rejected[0]:.4f} a")
print(f"seven equal M-Si distances: {lengths[0]:.6f} a")
print(f"next M-Si distance: {lengths[7]:.4f} a")
print(f"six like-atom distances: {like_distance:.6f} a")
print(f"like-atom over M-Si distance: {like_distance / lengths[0]:.4f}")
print("bond vectors from M at (u,u,u), units of a:")
for b in bonds:
    b = np.where(np.abs(b) < 1e-12, 0.0, b)
    print(f"  ({b[0]:8.4f}, {b[1]:8.4f}, {b[2]:8.4f})")
for value, number in zip(angle_values, angle_counts):
    print(f"bond angle {value:.2f} degrees, number of pairs: {number}")
print(f"largest shortest M-Si distance on grid: {best:.4f} a")
print(f"rock-salt limit, six distances: {rocksalt[0]:.4f} a")
print(f"rock-salt limit, next distance: {rocksalt[6]:.4f} a")
print(f"CrSi cell edge (rough input): {a_nm:.2f} nm")
print(f"CrSi ideal Cr-Si distance: {d0 * a_nm:.4f} nm")
print(f"CrSi ideal Cr-Cr and Si-Si distance: {like_distance * a_nm:.4f} nm")
print(f"CrSi ideal next Cr-Si distance: {lengths[7] * a_nm:.4f} nm")
print(f"relaxed coordinates (rough input): {u_real:.2f}, {v_real:.2f}")
for label, i in (("one bond", 0), ("three bonds", 1), ("three bonds", 4)):
    print(f"relaxed, {label}: {relaxed[i] * a_nm:.4f} nm, "
          f"change {relax_change[i]:+.1f} %")
print(f"expansion coefficient (rough input): {expansion:.0e} per K")
print(f"temperature rise (input): {delta_T:.0f} K")
print(f"thermal change of every bond: {thermal_change:+.2f} %")
print(f"film in-plane strain (input): {100 * strain:.2f} %")
print(f"film Poisson ratio (input): {poisson:.2f}")
print(f"film strain along the normal: {100 * normal_strain:+.2f} %")
print(f"film bond changes, lowest and highest: "
      f"{film_change.min():+.2f} %, {film_change.max():+.2f} %")
print("tests ok")
```

Running it gives:

```
ideal metal coordinate u (formula): 0.154508
ideal silicon coordinate v (formula): 0.845492
u, v from complete search: 0.154509, 0.845491
solutions (u,v) in one period: 8
golden ratio tau: 1.618034
roots s of the quadratic: 0.309017, -0.809017
rejected root, shortest M-Si distance: 0.3308 a
seven equal M-Si distances: 0.535233 a
next M-Si distance: 0.8176 a
six like-atom distances: 0.618034 a
like-atom over M-Si distance: 1.1547
bond vectors from M at (u,u,u), units of a:
  (  0.1910,  -0.5000,   0.0000)
  (  0.1910,   0.5000,   0.0000)
  (  0.0000,   0.1910,   0.5000)
  (  0.0000,   0.1910,  -0.5000)
  (  0.5000,   0.0000,   0.1910)
  ( -0.5000,   0.0000,   0.1910)
  ( -0.3090,  -0.3090,  -0.3090)
bond angle 70.53 degrees, number of pairs: 9
bond angle 109.47 degrees, number of pairs: 6
bond angle 138.19 degrees, number of pairs: 6
largest shortest M-Si distance on grid: 0.5314 a
rock-salt limit, six distances: 0.5000 a
rock-salt limit, next distance: 0.8660 a
CrSi cell edge (rough input): 0.46 nm
CrSi ideal Cr-Si distance: 0.2462 nm
CrSi ideal Cr-Cr and Si-Si distance: 0.2843 nm
CrSi ideal next Cr-Si distance: 0.3761 nm
relaxed coordinates (rough input): 0.14, 0.85
relaxed, one bond: 0.2311 nm, change -6.2 %
relaxed, three bonds: 0.2453 nm, change -0.4 %
relaxed, three bonds: 0.2538 nm, change +3.1 %
expansion coefficient (rough input): 1e-05 per K
temperature rise (input): 500 K
thermal change of every bond: +0.50 %
film in-plane strain (input): 1.00 %
film Poisson ratio (input): 0.25
film strain along the normal: -0.67 %
film bond changes, lowest and highest: -0.67 %, +0.82 %
tests ok
```
